# Transverse acceptance of an RF-only quadrupole prefilter

**Question.** The prefilter of my plasma ion monitor is a quadrupole driven by RF alone. I want to know which Ar⁺ ions it keeps, as an area in the plane of transverse position and transverse velocity. The secular motion gives an ellipse, but the RF micromotion carries an ion to the rods before its secular amplitude reaches $r_0$. How do I derive the secular frequency, the pseudopotential depth and the acceptance with the leading micromotion included? For a number, please use a model prefilter with these assumed values: $r_0$ = 4 mm, drive frequency 2 MHz, RF amplitude 50 V and axial ion energy 10 eV.

---

**Answer.** With $q$ the Mathieu parameter defined below and $\Omega$ the angular drive frequency, the results for small $q$ are

$$
\omega=\frac{q\Omega}{2\sqrt2},\qquad
\Phi_{\rm eff}(r_0)=\frac{qV}{4},\qquad
\mathcal A=\frac{\pi r_0^2\,q\Omega}{2\sqrt2\,(1+q/2)^2}.
$$

Here $\omega$ is an angular frequency, $\Phi_{\rm eff}$ is in volts, and $\mathcal A$ is an area in the $(x,\dot x)$ plane. The first and third formulas have relative errors of order $q^2$, as shown below. The depth belongs to the same order of approximation.

## Premises and conventions

1. The ion has mass $m$ and charge $+e$. It moves without collisions and without space charge.
2. The rods are hyperbolic, with surfaces $x^2-y^2=\pm r_0^2$. The $x$ pair carries $+V\cos\Omega t$ and the $y$ pair $-V\cos\Omega t$. Thus $V$ is the zero-to-peak amplitude from one pair to ground, and there is no DC voltage between the pairs ($a=0$).
3. The field does not depend on $z$. Fringe fields are left out, so an ion enters with some $(x,\dot x)$ at some RF phase and feels the full field from then on.
4. I consider motion in the plane $y=0$. An ion is lost when $|x|$ reaches $r_0$.
5. "Accepted" means never lost, however long the quadrupole is.

The potential that meets the rod voltages and Laplace's equation is

$$
\phi=V\cos(\Omega t)\,\frac{x^2-y^2}{r_0^2}.
$$

## Step 1: the equation of motion

Newton's law $m\ddot x=-e\,\partial\phi/\partial x$ gives

$$
\ddot x=-\frac{2eV}{mr_0^2}\cos(\Omega t)\,x .
$$

Set $\xi=\Omega t/2$, so that $\ddot x=(\Omega^2/4)\,x''$, where a prime means $d/d\xi$. Then

$$
x''+2q\cos(2\xi)\,x=0,\qquad q=\frac{4eV}{mr_0^2\Omega^2}.
$$

The $y$ equation has the opposite sign of $q$. Shifting $\xi$ by $\pi/2$ turns it into the $x$ equation, so both planes have the same secular frequency and the same acceptance area.

## Step 2: the Fourier coefficients

The coefficient is periodic in $\xi$ with period $\pi$. By Floquet's theorem, look for solutions of the form

$$
x(\xi)=A\sum_{n=-\infty}^{\infty}c_{2n}\cos\big[(2n+\beta)\xi+\varphi\big],\qquad c_0=1 .
$$

Inserting this and collecting equal frequencies gives

$$
(2n+\beta)^2c_{2n}=q\,(c_{2n-2}+c_{2n+2}).
$$

Take $0<q\le 1/4$ and $|\beta|<1$. For $n\ge1$, let $R_n=c_{2n}/c_{2n-2}$. The recurrence becomes

$$
R_n=\frac{q}{(2n+\beta)^2-qR_{n+1}} .
$$

Since $(2n+\beta)^2>1$, this map takes the interval $[0,1]$ into itself. Its slope there is at most $1/9$. Cutting the series off at a large $n$ and moving the cut to infinity therefore gives convergent, positive ratios. The side $n\le-1$ follows by replacing $\beta$ with $-\beta$. Hence

$$
c_{\pm2}=\frac{q}{(2\pm\beta)^2}\,[1+O(q^2)],\qquad c_{\pm2n}=O(q^n),\qquad c_{2n}>0 .
$$

## Step 3: the secular frequency

The equation for $n=0$ has not been used yet. It reads

$$
\beta^2=q(c_2+c_{-2})
=q^2\left[\frac1{(2+\beta)^2}+\frac1{(2-\beta)^2}+O(q^2)\right].
$$

The bracket is even in $\beta$ and equals $1/2$ at $\beta=q=0$. Put $\beta=qb$. At $q=0$ the equation is $b^2=1/2$, which has a simple positive root. The root continues smoothly to small $q$, with a correction of order $q^2$:

$$
\beta=\frac{q}{\sqrt2}\,[1+O(q^2)] .
$$

The term $n=0$ is the secular motion, $X=A\cos(\beta\xi+\varphi)$. Because $\beta\xi=\beta\Omega t/2$, its angular frequency is

$$
\omega=\frac{\beta\Omega}{2}=\frac{q\Omega}{2\sqrt2}\,[1+O(q^2)] .
$$

## Step 4: the pseudopotential depth

The secular coordinate obeys $m\ddot X=-m\omega^2X$. This is motion in the effective potential energy $\tfrac12m\omega^2X^2$. With the leading $\omega$ and the definition of $q$,

$$
\frac12m\omega^2X^2=\frac{mq^2\Omega^2}{16}X^2
=e\,\frac{qV}{4}\,\frac{X^2}{r_0^2}.
$$

Measured from the axis, the depth at $X=r_0$ is therefore $qV/4$ in volts, or $eqV/4$ as an energy.

The micromotion gives the same quantity. At leading order the terms $c_{\pm2}$ add up to $(q/2)X\cos\Omega t$. Their velocity is $-(q\Omega/2)X\sin\Omega t$ when $X$ is held fixed over one RF period. The mean kinetic energy is

$$
\frac m2\left(\frac{q\Omega X}{2}\right)^2\frac12=\frac{mq^2\Omega^2X^2}{16},
$$

which equals the effective potential energy.

## Step 5: the largest secular amplitude

Let $S=\sum_n c_{2n}$. All coefficients are positive, so

$$
|x(\xi)|\le AS .
$$

This bound is also approached. At $\xi=k\pi$ with integer $k$, every cosine in the series has the same value, and

$$
x(k\pi)=AS\cos(k\pi\beta+\varphi).
$$

For irrational $\beta$ the phases $k\pi\beta$ fill the circle densely, and the excursion comes arbitrarily close to $AS$. Apart from the boundary, which has no area, an ion is accepted exactly when $AS<r_0$.

The equation for $n=0$ gives $c_2+c_{-2}=\beta^2/q=q/2+O(q^3)$, and the remaining coefficients are of order $q^2$. So

$$
S=1+\frac q2+O(q^2),\qquad A_{\max}=\frac{r_0}{S}\simeq\frac{r_0}{1+q/2}.
$$

If $\beta$ is rational, or if the quadrupole has finite length, the condition $AS<r_0$ is still sufficient. The area found below is then a lower bound on the area that gets through.

## Step 6: from amplitude to phase-space area

It is tempting to write $\pi A_{\max}^2\omega$ at once. That is the area in the *secular* coordinates $(X,\dot X)$. The acceptance concerns the *actual* position and velocity at the entrance, so the map between them is needed.

Define two solutions

$$
x_c=\sum_nc_{2n}\cos(2n+\beta)\xi,\qquad x_s=\sum_nc_{2n}\sin(2n+\beta)\xi .
$$

With $P=A\cos\varphi$ and $Q=-A\sin\varphi$, the motion and its derivative are

$$
\begin{pmatrix}x\\x'\end{pmatrix}=
\begin{pmatrix}x_c&x_s\\x_c'&x_s'\end{pmatrix}
\begin{pmatrix}P\\Q\end{pmatrix}.
$$

The accepted ions fill the disc $P^2+Q^2<(r_0/S)^2$. At a fixed entrance phase the matrix maps this disc to an ellipse, and the area is multiplied by the determinant

$$
w=x_cx_s'-x_c'x_s .
$$

This determinant is constant, because

$$
w'=x_cx_s''-x_c''x_s=-2q\cos(2\xi)\,(x_cx_s-x_cx_s)=0 .
$$

The acceptance area is therefore the same for every entrance phase. To find $w$, insert the series:

$$
w=\sum_{n,k}c_{2n}c_{2k}(2k+\beta)\cos[2(n-k)\xi].
$$

A constant equals its average over $\xi$ from $0$ to $\pi$, and in that average the terms with $n\ne k$ vanish:

$$
w=\sum_n(2n+\beta)\,c_{2n}^2 .
$$

The term $n=0$ is $\beta$. For $n\ge1$, combine the terms $n$ and $-n$. The recurrence gives $c_{-2n}(\beta)=c_{2n}(-\beta)$ at the same $q$, so the pair contributes $g_n(\beta)-g_n(-\beta)$ with $g_n(\beta)=(2n+\beta)c_{2n}(\beta)^2$. Each $g_n$ is smooth in $\beta$ and of order $q^{2n}$. The difference is then of order $\beta q^{2n}$, and

$$
w=\beta\,[1+O(q^2)] .
$$

In particular $w>0$ for small $q$. The two solutions are independent, and the series with free $A$ and $\varphi$ covers every initial condition.

## Step 7: the acceptance

The velocity is $\dot x=(\Omega/2)x'$, which supplies a last factor $\Omega/2$:

$$
\mathcal A=\frac\Omega2\,w\,\frac{\pi r_0^2}{S^2}
=\frac{\pi r_0^2\,q\Omega}{2\sqrt2\,(1+q/2)^2}\,[1+O(q^2)] .
$$

The correction linear in $q$ comes entirely from the lost amplitude, since neither $\omega$ nor $w/\beta$ has a linear term.

**Why the map needs care.** Suppose you differentiate the short form $x\simeq A\cos\theta\,[1+(q/2)\cos2\xi]$, with $\theta=\beta\xi+\varphi$. The determinant comes out as $\beta[1+(q/2)\cos2\xi]^2$, which depends on phase and contradicts $w'=0$. The missing piece is the difference $c_2-c_{-2}\simeq-q\beta/2$, which adds

$$
\frac{q\beta}{2}A\sin2\xi\,\sin\theta
$$

to the position. This is small in $x$, but its derivative contains $q\beta A\cos2\xi\sin\theta$, which is comparable with the micromotion correction to the secular velocity. With it, the $\sin\theta$ part of $x'$ becomes $-\beta A\sin\theta\,[1-(q/2)\cos2\xi]$. The product of the two brackets is $1+O(q^2)$, as constancy requires.

## What depends on the entrance phase

The area is fixed, but the shape of the ellipse is not. At $\Omega t=0$ the series gives $x=AS\cos\varphi$ and $x'=-A(w/S)\sin\varphi$. At $\Omega t=\pi$ the sum $S$ is replaced by $\sum_n(-1)^nc_{2n}=1-q/2+O(q^2)$. In both cases the ellipse is upright. With $A=A_{\max}$ its semi-axes, correct through relative order $q$, are:

| Entrance phase $\Omega t$ | Position semi-axis | Velocity semi-axis |
|---|---|---|
| $0$ | $r_0$ | $r_0\omega/(1+q/2)^2$ |
| $\pi$ | $r_0(1-q/2)/(1+q/2)$ | $r_0\omega/[(1+q/2)(1-q/2)]$ |

At phase $0$ the $x$ rods are at $+V$ and push the positive ion towards the axis. An ion can then start close to a rod and survive if its transverse velocity is small. At phase $\pi$ the force points outwards, and the accepted positions are narrower while the accepted velocities are larger. The product of the semi-axes is the same in both rows.

Substituting the definition of $q$ also shows how the acceptance scales:

$$
\mathcal A\simeq\frac{\sqrt2\,\pi eV}{m\Omega}\,\frac1{(1+q/2)^2}.
$$

At fixed $V$, $m$ and $\Omega$, the radius $r_0$ enters through $q$ alone. A wider quadrupole accepts more positions but fewer velocities, and the two effects cancel at leading order.

## Numerical illustration: Ar⁺ in the model prefilter

The ion mass is 39.96 amu. The assumed values are those in the question: $r_0$ = 4 mm, $\Omega/2\pi$ = 2 MHz and $V$ = 50 V. The results belong to this model prefilter.

- **Mathieu parameter:** $q$ = 0.191, which lies within the range $0<q\le1/4$ used in Step 2.
- **Secular frequency:** $\omega/2\pi$ = 135 kHz.
- **Pseudopotential depth at $r_0$:** $qV/4$ = 2.39 V.
- **Largest secular amplitude:** $r_0/(1+q/2)$ = 3.65 mm.

The ellipses at the two phases have these semi-axes:

| $\Omega t$ | Position (mm) | Velocity (m/s) |
|---|---|---|
| $0$ | 4.00 | 2830 |
| $\pi$ | 3.30 | 3430 |

The acceptance area is

$\mathcal A$ = 35.6 m²/s.

As a check on the expansion, I solved the recurrence numerically with the five coefficients $c_0,c_{\pm2},c_{\pm4}$ and used $\mathcal A=(\Omega/2)\,\pi r_0^2w/S^2$ without expanding in $q$. This gives 35.2 m²/s. The small-$q$ formula is higher by 1.2 %.

To compare with a beam described by position and slope $dx/dz=\dot x/v_z$, divide by the axial velocity, which is constant because the field has no $z$ component. At the assumed axial energy of 10 eV, $v_z$ = 6950 m/s, and the acceptance in the position–slope plane is 5.12 mm, with the slope as a pure number.